# Why restricted MP2 fails for stretched H₂ in a minimal basis: a numerical check

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
# Result under test (hartree atomic units): for minimal-basis H2 with the restricted
# reference |g gbar|, up to terms of the size of the overlap times powers of R,
#   gap = eps_u - eps_g = 1/R,  K = (gu|gu) = (U - 1/R)/2,
#   E2 = -K^2/(2 gap) = -U^2 R/8 + U/4 - 1/(8R).
# Symbols: a,b 1s functions; S overlap; U=(aa|aa), V=(aa|bb), X=(ab|ab), Y=(aa|ab);
# EH atomic energy in the basis; D = 2 gap; 2*Delta = <uu|H|uu> - <gg|H|gg>;
# W = 2*Delta - D; t MP2 amplitude; rho convergence radius of the MP series.
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from pyscf import gto, scf, mp, ao2mo

EV = constants.physical_constants['Hartree energy in eV'][0]
ANG = constants.physical_constants['Bohr radius'][0] * 1e10


def run(R, omega=None):
    mol = gto.M(atom=f'H 0 0 0; H 0 0 {R:.12f}', unit='Bohr', basis='sto-3g',
                symmetry='D2h', verbose=0)
    eri = mol.intor('int2e')
    if omega is not None:               # repulsion erfc(omega r)/r
        with mol.with_range_coulomb(omega):
            eri = eri - mol.intor('int2e')
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.diis = False
    mf.irrep_nelec = {'Ag': 2}
    mf._eri = ao2mo.restore(8, eri, 2)
    mf.kernel()
    assert mf.converged and mf.mo_occ[0] == 2
    e2, t2 = mp.MP2(mf).kernel()
    C, h, one = np.asarray(mf.mo_coeff), mf.get_hcore(), np.eye(2)
    hm = C.T @ h @ C
    em = np.einsum('ijkl,ip,jq,kr,ls->pqrs', eri, C, C, C, C)
    # determinants |p alpha, q beta>, order gg, gu, ug, uu
    H = (np.einsum('pr,qs->pqrs', hm, one) + np.einsum('pr,qs->pqrs', one, hm)
         + em.transpose(0, 2, 1, 3)).reshape(4, 4)
    w, v = np.linalg.eigh(H)
    k = [i for i in range(4) if abs(v[0, i]) > 0.1][0]
    vj, vk = mf.get_jk()
    d = dict(R=R, S=mol.intor('int1e_ovlp')[0, 1], U=eri[0, 0, 0, 0], V=eri[0, 0, 1, 1],
             X=eri[0, 1, 0, 1], Y=eri[0, 0, 0, 1], h=h, eg=mf.mo_energy[0],
             eu=mf.mo_energy[1], K=em[0, 1, 0, 1], E2=e2, t=t2[0, 0, 0, 0], H=H,
             EHF=mf.e_tot, EFCI=w[k] + mol.energy_nuc(), Ec=w[k] - H[0, 0],
             ratio=v[3, k] / v[0, k], Jab=vj[0, 1], Kab=-0.5 * vk[0, 1])
    d['gap'] = d['eu'] - d['eg']
    d['D'] = 2 * d['gap']
    d['dd'] = H[3, 3] - H[0, 0]
    d['W'] = d['dd'] - d['D']
    d['rho'] = d['D'] / np.hypot(d['W'], 2 * d['K'])
    assert abs(H[0, 0] + mol.energy_nuc() - mf.e_tot) < 1e-10
    assert max(abs(H[0, 1]), abs(H[0, 2]), abs(H[3, 1]), abs(H[3, 2])) < 1e-12
    return d


def partition(d):
    H0 = np.diag([2 * d['eg'], 2 * d['eu']])
    return H0, d['H'][np.ix_([0, 3], [0, 3])] - H0


def mp_series(d, order):                # Rayleigh-Schroedinger recursion
    H0, P = partition(d)
    E, c = np.zeros(order + 1), np.zeros(order + 1)
    E[1] = P[0, 0]
    c[1] = P[1, 0] / (H0[0, 0] - H0[1, 1])
    for n in range(2, order + 1):
        E[n] = P[0, 1] * c[n - 1]
        c[n] = (P[1, 1] * c[n - 1] - E[1:n] @ c[n - 1:0:-1]) / (H0[0, 0] - H0[1, 1])
    return E


r = np.linspace(1e-8, 20.0, 200001)


def self_repulsion(phi):
    q = 4 * np.pi * r**2 * phi**2
    return 2 * trapezoid(q * cumulative_trapezoid(q, r, initial=0) / r, r)


atom = gto.M(atom='H 0 0 0', basis='sto-3g', spin=1, verbose=0)
EH = (atom.intor('int1e_kin') + atom.intor('int1e_nuc'))[0, 0]
pts = np.zeros((r.size, 3))
pts[:, 2] = r
Uq = self_repulsion(atom.eval_gto('GTOval_sph', pts)[:, 0])
zeta = 1.24
Us = self_repulsion(np.sqrt(zeta**3 / np.pi) * np.exp(-zeta * r))
assert abs(Us - 5 * zeta / 8) < 1e-6      # trapezoid error ~ step^2

data = {R: run(R) for R in (1.4, 3.0, 6.0, 8.0, 10.0, 12.0, 20.0, 30.0, 40.0)}
for R, d in data.items():                # exact relations at every R
    S, U, V, X, Y, h = (d[k] for k in ('S', 'U', 'V', 'X', 'Y', 'h'))
    K = (U - V) / (2 * (1 - S**2))
    Jgg = (U + V + 2 * X + 4 * Y) / (2 * (1 + S)**2)
    Juu = (U + V + 2 * X - 4 * Y) / (2 * (1 - S)**2)
    Jgu = (U + V - 2 * X) / (2 * (1 - S**2))
    hg, hu = (h[0, 0] + h[0, 1]) / (1 + S), (h[0, 0] - h[0, 1]) / (1 - S)
    eg, eu = hg + Jgg, hu + 2 * Jgu - K
    De = (2 * hu + Juu - 2 * hg - Jgg) / 2
    assert abs(U - Uq) < 1e-6
    assert abs(K - d['K']) < 1e-10 and abs(K - d['H'][0, 3]) < 1e-10
    assert abs(eg - d['eg']) < 1e-9 and abs(eu - d['eu']) < 1e-9
    assert abs(d['E2'] + K**2 / (2 * (eu - eg))) < 1e-9
    assert abs(d['t'] + K / (2 * (eu - eg))) < 1e-8
    assert abs(d['Ec'] - (De - np.hypot(De, K))) < 1e-10
    ser = mp_series(d, 3)
    d['E3'] = ser[3]
    assert abs(ser[2] - d['E2']) < 1e-9
    assert abs(ser[3] - K**2 * (2 * De - 2 * (eu - eg)) / (2 * (eu - eg))**2) < 1e-8
    H0, P = partition(d)
    ev = np.linalg.eigvals(H0 - d['D'] / (d['W'] - 2j * K) * P)
    assert abs(ev[0] - ev[1]) < 1e-5      # defective point: sqrt(machine eps) splitting
    d['law'] = -U**2 * R / 8 + U / 4 - 1 / (8 * R)

for R in (8.0, 10.0, 12.0):              # remainder is overlap times polynomial
    assert abs(data[R]['gap'] - 1 / R) < 0.2 * R**2 * data[R]['S']
assert abs(data[1.4]['E2'] / data[1.4]['law']) > 5   # law fails near equilibrium

for R in (20.0, 30.0, 40.0):             # asymptotic laws
    d, U = data[R], data[R]['U']
    checks = [d['V'] - 1 / R, d['h'][0, 0] - (EH - 1 / R), d['gap'] - 1 / R,
              d['K'] - (U - 1 / R) / 2, d['E2'] - d['law'], d['t'] + (U * R - 1) / 4,
              d['eg'] - (EH + U / 2 - 0.5 / R), d['eu'] - (EH + U / 2 + 0.5 / R),
              d['h'][0, 1], d['Jab'], d['Kab'] + 0.5 / R, d['dd'], d['ratio'] + 1,
              d['EHF'] - (2 * EH + U / 2 - 0.5 / R), d['EFCI'] - 2 * EH,
              d['Ec'] + (U - 1 / R) / 2, d['E3'] - d['E2'],
              d['EHF'] + d['E2'] - (2 * EH + 0.75 * U - U**2 * R / 8 - 5 / (8 * R))]
    assert np.max(np.abs(checks)) < 1e-8
assert abs(data[40.0]['rho'] * Uq * 40 / 2 - 1) < 0.05   # correction ~ 1/(U R)

Rs = np.array([20.0, 30.0, 40.0])
fa, fb, fc = np.linalg.solve(np.c_[Rs, np.ones(3), 1 / Rs], [data[R]['E2'] for R in Rs])
assert abs(fa + Uq**2 / 8) < 1e-6 and abs(fb - Uq / 4) < 1e-6 and abs(fc + 0.125) < 1e-6

om = 0.1
sc = run(20.0, om)                       # screened repulsion: the gap follows V
assert abs(sc['gap'] - sc['V']) < 1e-10 and sc['gap'] < 0.02 / 20
assert abs(sc['E2'] / (-(sc['U'] - sc['V'])**2 / (8 * sc['V'])) - 1) < 1e-6


def below_fci(R):
    d = run(R)
    return d['E2'] - d['Ec']


Rx = brentq(below_fci, 4.0, 12.0, xtol=1e-8)
assert abs(Rx * Uq / 5 - 1) < 0.2        # overlap terms still matter there
Rc = brentq(lambda R: run(R)['rho'] - 1, 1.4, 10.0, xtol=1e-8)
din, dout = run(Rc - 0.5), run(Rc + 0.5)
err_in = abs(mp_series(din, 400)[2:].sum() - din['Ec'])
big_out = np.abs(mp_series(dout, 400)[-20:]).max()
assert err_in < 1e-8 and big_out > 1.0

print('H2 STO-3G; Eh = hartree')
print(f'U (pyscf) = {data[20.0]["U"]:.6f} Eh; U (quadrature) = {Uq:.6f} Eh; U/2 = {Uq/2:.6f} Eh')
print(f'Slater zeta = {zeta} 1/bohr: U (quadrature) = {Us:.6f} Eh')
print(f'EH = {EH:.6f} Eh; 2EH = {2*EH:.6f} Eh')
for R in (1.4, 10.0, 20.0):
    d = data[R]
    print(f'--- R = {R} bohr = {R*ANG:.4f} angstrom; 1/R = {1/R:.6f} Eh; S = {d["S"]:.4e}')
    print(f'V = {d["V"]:.6f} Eh; K = {d["K"]:.6f} Eh; X = {d["X"]:.3e} Eh; Y = {d["Y"]:.3e} Eh')
    print(f'h_aa = {d["h"][0,0]:.6f} Eh; h_ab = {d["h"][0,1]:.3e} Eh')
    print(f'Coulomb part F_ab = {d["Jab"]:.3e} Eh; exchange part F_ab = {d["Kab"]:.6f} Eh')
    print(f'eps_g = {d["eg"]:.6f} Eh; eps_u = {d["eu"]:.6f} Eh; gap = {d["gap"]:.6f} Eh')
    print(f'E2 = {d["E2"]:.6f} Eh; asymptotic law = {d["law"]:.6f} Eh; t = {d["t"]:.5f}')
    print(f'Ecorr FCI = {d["Ec"]:.6f} Eh; c_uu/c_gg = {d["ratio"]:.5f}; 2Delta = {d["dd"]:.3e} Eh')
    print(f'W = {d["W"]:.6f} Eh; E3 = {d["E3"]:.6f} Eh; rho = {d["rho"]:.4f}; 2/(UR) = {2/(Uq*R):.4f}')
    print(f'E_RHF = {d["EHF"]:.6f} Eh; E_MP2 = {d["EHF"]+d["E2"]:.6f} Eh; E_FCI = {d["EFCI"]:.6f} Eh')
print(f'E2(30 bohr) = {data[30.0]["E2"]:.6f} Eh; E2(40 bohr) = {data[40.0]["E2"]:.6f} Eh')
print(f'fit a = {fa:.6f} Eh/bohr; b = {fb:.6f} Eh; c = {fc:.6f} Eh bohr')
print(f'-U^2/8 = {-Uq**2/8:.6f} Eh/bohr = {-Uq**2/8*EV/ANG:.4f} eV/angstrom; U/4 = {Uq/4:.6f} Eh')
d = data[20.0]
print(f'R = 20 bohr: E2 = {d["E2"]*EV:.3f} eV; Ecorr FCI = {d["Ec"]*EV:.3f} eV')
print(f'screened omega = {om} 1/bohr, R = 20 bohr: U = {sc["U"]:.6f} Eh; V = {sc["V"]:.5e} Eh')
print(f'screened gap = {sc["gap"]:.5e} Eh; screened E2 = {sc["E2"]:.3f} Eh')
print(f'MP2 crosses FCI at R = {Rx:.4f} bohr; estimate 5/U = {5/Uq:.4f} bohr')
print(f'rho = 1 at R = {Rc:.4f} bohr')
print(f'R = {Rc-0.5:.4f} bohr: rho = {din["rho"]:.4f}; error of MP400 sum = {err_in:.1e} Eh')
print(f'R = {Rc+0.5:.4f} bohr: rho = {dout["rho"]:.4f}; largest term, orders 381-400 = {big_out:.1e} Eh')
print('OK')
```

Output:

```
H2 STO-3G; Eh = hartree
U (pyscf) = 0.774606 Eh; U (quadrature) = 0.774606 Eh; U/2 = 0.387303 Eh
Slater zeta = 1.24 1/bohr: U (quadrature) = 0.775000 Eh
EH = -0.466582 Eh; 2EH = -0.933164 Eh
--- R = 1.4 bohr = 0.7408 angstrom; 1/R = 0.714286 Eh; S = 6.5932e-01
V = 0.569676 Eh; K = 0.181258 Eh; X = 2.970e-01 Eh; Y = 4.441e-01 Eh
h_aa = -1.120409 Eh; h_ab = -9.584e-01 Eh
Coulomb part F_ab = 8.933e-01 Eh; exchange part F_ab = -0.528807 Eh
eps_g = -0.578203 Eh; eps_u = 0.670268 Eh; gap = 1.248471 Eh
E2 = -0.013158 Eh; asymptotic law = -0.000637 Eh; t = -0.07259
Ecorr FCI = -0.020562 Eh; c_uu/c_gg = -0.11344; 2Delta = 1.577e+00 Eh
W = -0.919651 Eh; E3 = -0.004846 Eh; rho = 2.5259; 2/(UR) = 1.8443
E_RHF = -1.116714 Eh; E_MP2 = -1.129872 Eh; E_FCI = -1.137276 Eh
--- R = 10.0 bohr = 5.2918 angstrom; 1/R = 0.100000 Eh; S = 4.3196e-05
V = 0.100000 Eh; K = 0.337303 Eh; X = 8.584e-10 Eh; Y = 8.682e-06 Eh
h_aa = -0.566582 Eh; h_ab = -6.922e-05 Eh
Coulomb part F_ab = 1.736e-05 Eh; exchange part F_ab = -0.050007 Eh
eps_g = -0.129344 Eh; eps_u = -0.029234 Eh; gap = 0.100110 Eh
E2 = -0.568242 Eh; asymptotic law = -0.568866 Eh; t = -1.68466
Ecorr FCI = -0.337193 Eh; c_uu/c_gg = -0.99967; 2Delta = 2.198e-04 Eh
W = -0.200000 Eh; E3 = -0.567618 Eh; rho = 0.2846; 2/(UR) = 0.2582
E_RHF = -0.595971 Eh; E_MP2 = -1.164213 Eh; E_FCI = -0.933164 Eh
--- R = 20.0 bohr = 10.5835 angstrom; 1/R = 0.050000 Eh; S = 4.2600e-16
V = 0.050000 Eh; K = 0.362303 Eh; X = 0.000e+00 Eh; Y = 4.260e-17 Eh
h_aa = -0.516582 Eh; h_ab = -2.407e-15 Eh
Coulomb part F_ab = 8.520e-17 Eh; exchange part F_ab = -0.025000 Eh
eps_g = -0.104279 Eh; eps_u = -0.054279 Eh; gap = 0.050000 Eh
E2 = -1.312634 Eh; asymptotic law = -1.312634 Eh; t = -3.62303
Ecorr FCI = -0.362303 Eh; c_uu/c_gg = -1.00000; 2Delta = 9.659e-15 Eh
W = -0.100000 Eh; E3 = -1.312634 Eh; rho = 0.1367; 2/(UR) = 0.1291
E_RHF = -0.570861 Eh; E_MP2 = -1.883495 Eh; E_FCI = -0.933164 Eh
E2(30 bohr) = -2.060569 Eh; E2(40 bohr) = -2.809545 Eh
fit a = -0.075002 Eh/bohr; b = 0.193651 Eh; c = -0.125000 Eh bohr
-U^2/8 = -0.075002 Eh/bohr = -3.8567 eV/angstrom; U/4 = 0.193651 Eh
R = 20 bohr: E2 = -35.719 eV; Ecorr FCI = -9.859 eV
screened omega = 0.1 1/bohr, R = 20 bohr: U = 0.663200 Eh; V = 2.61811e-04 Eh
screened gap = 2.61811e-04 Eh; screened E2 = -209.830 Eh
MP2 crosses FCI at R = 6.5976 bohr; estimate 5/U = 6.4549 bohr
rho = 1 at R = 3.8798 bohr
R = 3.3798 bohr: rho = 1.1989; error of MP400 sum = 1.1e-16 Eh
R = 4.3798 bohr: rho = 0.8410; largest term, orders 381-400 = 2.3e+25 Eh
OK
```
